# Temperature rise at a resistive defect in a nanoscale metal line: a program that tests the result

```python
# Result under test: a short defect dissipating power P in a long line gives
#   rise(x) = rise0*exp(-|x|/L), L = sqrt(k*A/g), rise0 = P/(2*sqrt(k*A*g)).
# k: thermal conductivity, A: cross-section area, g: heat loss per length
# and kelvin, L: healing length. All internal quantities are in SI units.
# Finite-volume solutions of the heat balance test the closed formulas.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags, identity, kron, bmat
from scipy.sparse.linalg import spsolve
from scipy.special import i0, i1, k0, k1

nm = 1e-9
P, w, k, g = 1e-6, 20*nm, 146.0, 1.0
A = w**2
L = np.sqrt(k*A/g)
rise0 = P/(2*np.sqrt(k*A*g))


def make_grid(half_length):
    """Fine cells near the defect, about 1 nm elsewhere."""
    fine = np.linspace(0, 10*nm, 201)
    count = int(np.ceil((half_length - 10*nm)/nm))
    coarse = np.linspace(10*nm, half_length, count + 1)[1:]
    half = np.concatenate((fine, coarse))
    edges = np.concatenate((-half[:0:-1], half))
    return 0.5*(edges[1:] + edges[:-1]), np.diff(edges)


def conduction_matrix(width, conductivity, cold_ends):
    """Net heat conducted out of each cell per unit temperature."""
    half_resistance = width/(2*conductivity*A)
    link = 1/(half_resistance[1:] + half_resistance[:-1])
    diagonal = np.zeros(len(width))
    diagonal[1:] += link
    diagonal[:-1] += link
    if cold_ends:
        diagonal[0] += 1/half_resistance[0]
        diagonal[-1] += 1/half_resistance[-1]
    return diags([-link, diagonal, -link], [-1, 0, 1], format="csc")


def heat_source(x, width, length):
    inside = np.abs(x) < length/2
    return P*width*inside/np.sum(width[inside])


# Long line with a nearly point-like source
x, width = make_grid(12*L)
uniform_k = np.full(len(x), k)
conduction = conduction_matrix(width, uniform_k, True)
loss = diags(g*width, format="csc")
point_source = heat_source(x, width, 0.1*nm)
numeric = spsolve((conduction + loss).tocsc(), point_source)
numeric_peak = np.max(numeric)
assert abs(numeric_peak/rise0 - 1) < 1e-3
assert np.max(np.abs(numeric - rise0*np.exp(-np.abs(x)/L))) < 1e-3*rise0
fraction_within_L = np.sum((g*width*numeric)[np.abs(x) < L])/P
assert abs(fraction_within_L - (1 - np.exp(-1))) < 3e-3  # cell-edge cut
assert abs(np.sum(g*width*numeric)/P - 1) < 1e-3

# Influence of ends at one healing length
x_short, width_short = make_grid(L)
short_peaks = []
for cold in (True, False):
    matrix = conduction_matrix(width_short, np.full(len(x_short), k), cold)
    matrix = (matrix + diags(g*width_short, format="csc")).tocsc()
    answer = spsolve(matrix, heat_source(x_short, width_short, 0.1*nm))
    short_peaks.append(np.max(answer))
assert abs(short_peaks[0]/(rise0*np.tanh(1)) - 1) < 2e-3
assert abs(short_peaks[1]/(rise0/np.tanh(1)) - 1) < 2e-3

# Heat spread evenly over 20 nm
source_length = 20*nm
s = source_length/(2*L)
spread_peak = rise0*(1 - np.exp(-s))/s
spread_numeric = spsolve((conduction + loss).tocsc(),
                         heat_source(x, width, source_length))
assert abs(np.max(spread_numeric)/spread_peak - 1) < 1e-3

# Electrical scale and the inside of a 2 nm resistive defect
T = 300.0
lorenz = np.pi**2/3*(const.k/const.e)**2
rho = lorenz*T/k
current = 50e-6
defect_resistance = P/current**2
defect_voltage = P/current
background_rise = current**2*rho/(A*g)
defect_length = 2*nm
thermal_resistance = defect_resistance/(lorenz*T)
defect_k = defect_length/(A*thermal_resistance)
inner_extra = P*thermal_resistance/8
inside = np.abs(x) < defect_length/2
defect_conduction = conduction_matrix(
    width, np.where(inside, defect_k, k), True)
defect_source = heat_source(x, width, defect_length)
outside_loss = diags(np.where(inside, 0, g)*width, format="csc")
defect_rise = spsolve((defect_conduction + outside_loss).tocsc(),
                      defect_source)
face_rise = np.max(defect_rise[~inside])
# The slab without internal loss shortens the cooled line by 2 nm, and
# both faces then emit P/2 into half-lines: the face formula is unchanged.
assert abs(face_rise/rise0 - 1) < 2e-3
assert abs((np.max(defect_rise) - face_rise)/inner_extra - 1) < 5e-3
defect_with_loss = spsolve((defect_conduction + loss).tocsc(), defect_source)
lattice_k = 5.0
shared_extra = P*defect_length/(8*(defect_k + lattice_k)*A)

# Heat entering through a central square patch: transverse-mode sum for
# Fourier's law. The patch is smaller than the electron mean free path
# estimated below, so the real excess is probably several times larger.
patch = 10*nm
m = np.arange(401)
norm = np.where(m == 0, 1.0, 2.0)
weight = norm*np.sinc(m*patch/w)**2
decay = np.sqrt((2*np.pi/w)**2*(m[:, None]**2 + m[None, :]**2) + 1/L**2)
modes = P/(2*k*A)*weight[:, None]*weight[None, :]/decay
modes[0, 0] = 0
patch_extra = np.sum(modes)


def insulated_difference(n):
    diagonal = np.full(n, 2.0)
    diagonal[[0, -1]] = 1.0
    return diags([-np.ones(n-1), diagonal, -np.ones(n-1)], [-1, 0, 1])


# Three-dimensional solution of one quarter section on one side
n, nx = 16, 48
h = w/(2*n)
dx, dy = insulated_difference(nx), insulated_difference(n)
ix, iy = identity(nx), identity(n)
matrix = k*h*(kron(kron(dx, iy), iy) + kron(kron(ix, dy), iy)
              + kron(kron(ix, iy), dy))
far_loss = np.zeros((nx, n, n))
far_loss[-1] = k*h**2/L
matrix = matrix + diags(far_loss.ravel() + g/A*h**3)
source = np.zeros((nx, n, n))
patch_cells = int(round(patch/(2*h)))
source[0, :patch_cells, :patch_cells] = P/8/patch_cells**2
solution = spsolve(matrix.tocsc(), source.ravel()).reshape(nx, n, n)
patch_surface = (np.mean(solution[0, :patch_cells, :patch_cells])
                 + P/(2*patch**2)*h/(2*k))
section_surface = np.mean(solution[0]) + P/(2*A)*h/(2*k)
patch_numeric = patch_surface - section_surface
# The flux edge is resolved by 0.625 nm cells, hence a five percent test.
assert abs(patch_numeric/patch_extra - 1) < 0.05

# Nonlocal loss: round equivalent wire above a plane held at ambient
radius, height = 0.59*w, 100*nm
dielectric_k = g*np.log(2*height/radius)/(2*np.pi)
exact_wire_loss = 2*np.pi*dielectric_k/np.arccosh(height/radius)
assert abs(exact_wire_loss/g - 1) < 0.01


def loss_at_wavenumber(q):
    z = q*radius
    image = k0(2*q*height)
    flux = 2*np.pi*dielectric_k*z*(k1(z) + i1(z)*image)
    return flux/(k0(z) - i0(z)*image)


def rise_from_modes(loss_function):
    upper = 5000.0

    def integrand(log_s):
        scaled_q = np.exp(log_s)
        q = scaled_q/L
        return scaled_q/L/(k*A*q**2 + loss_function(q))
    value = quad(integrand, np.log(1e-6), np.log(upper),
                 limit=300, epsrel=1e-8)[0]
    return P/np.pi*(value + L/(k*A*upper))


test_q = 1/L
angle_mean = quad(lambda angle: k0(test_q*np.sqrt(
    radius**2 + 4*height**2 - 4*radius*height*np.cos(angle))),
    0, np.pi)[0]/np.pi
assert abs(angle_mean/(i0(test_q*radius)*k0(2*test_q*height)) - 1) < 1e-7
assert abs(loss_at_wavenumber(1e-5/L)/g - 1) < 1e-3
fourier_rise = rise_from_modes(lambda q: g)
assert abs(fourier_rise/rise0 - 1) < 1e-4
nonlocal_rise = rise_from_modes(loss_at_wavenumber)

# Electrons conduct along the line; the lattice passes heat to ambient
coupling = 1e17
ratio = g/(coupling*A)
electron_rise = rise0*np.sqrt(1 + ratio)
lattice_rise = rise0/np.sqrt(1 + ratio)
exchange = diags(coupling*A*width, format="csc")
coupled = bmat([[conduction + exchange, -exchange],
                [-exchange, exchange + loss]], format="csc")
two_rises = spsolve(coupled, np.concatenate((point_source, np.zeros(len(x)))))
assert abs(np.max(two_rises[:len(x)])/electron_rise - 1) < 2e-3
assert abs(np.max(two_rises[len(x):])/lattice_rise - 1) < 2e-3

# Further size estimates
electron_density = 8.5e28
fermi_wavenumber = (3*np.pi**2*electron_density)**(1/3)
mean_free_path = (3*np.pi**2*const.hbar
                  / (const.e**2*fermi_wavenumber**2*rho))
biot = g/(4*k)
feedback_g = g - current**2*rho/(A*T)
feedback_change = np.sqrt(g/feedback_g) - 1

print(f"Input power: {P*1e6:.1f} uW")
print(f"Line side: {w/nm:.0f} nm")
print(f"Thermal conductivity: {k:.0f} W/(m K)")
print(f"Loss coefficient: {g:.1f} W/(m K)")
print(f"Cross-section area: {A/nm**2:.0f} nm^2")
print(f"Product k*A: {k*A:.3e} W m/K")
print(f"Square root of k*A*g: {np.sqrt(k*A*g):.4e} W/K")
print(f"Healing length: {L/nm:.1f} nm")
print(f"Local rise, formula: {rise0:.4f} K")
print(f"Local rise, finite volumes: {numeric_peak:.4f} K")
print(f"Local rise, Fourier integral: {fourier_rise:.4f} K")
for distance in (100, 250, 500):
    value = np.interp(distance*nm, x, numeric)
    print(f"Numerical rise at {distance} nm: {value:.3f} K")
print(f"Heat lost within one healing length: {100*fraction_within_L:.1f} %")
print(f"Cold ends at one healing length, rise: {short_peaks[0]:.3f} K")
print(f"Insulated ends at same distance, rise: {short_peaks[1]:.3f} K")
print(f"Source length in spread-heat test: {source_length/nm:.0f} nm")
print(f"Central rise for spread heat: {spread_peak:.3f} K")
print(f"Reference temperature: {T:.0f} K")
print(f"Lorenz number: {lorenz:.3e} W ohm/K^2")
print(f"Wiedemann-Franz resistivity: {rho*1e8:.2f} uohm cm")
print(f"Chosen current: {current*1e6:.0f} uA")
print(f"Current density: {current/A*1e-10:.1f} MA/cm^2")
print(f"Defect resistance: {defect_resistance:.0f} ohm")
print(f"Defect voltage: {defect_voltage*1e3:.1f} mV")
print(f"Separate background line rise: {background_rise:.3f} K")
print(f"Defect length for interior estimate: {defect_length/nm:.0f} nm")
print(f"Defect thermal resistance: {thermal_resistance:.3e} K/W")
print(f"Defect electron conductivity: {defect_k:.4f} W/(m K)")
print(f"Extra at defect centre, electrons only: {inner_extra:.2f} K")
print(f"Total centre rise with side loss: {np.max(defect_with_loss):.2f} K")
print(f"Rough defect lattice conductivity: {lattice_k:.1f} W/(m K)")
print(f"Centre extra with shared temperature: {shared_extra:.3f} K")
print(f"Heated patch side: {patch/nm:.0f} nm")
print(f"Patch extra, mode sum: {patch_extra:.4f} K")
print(f"Patch extra, 3D finite volumes: {patch_numeric:.4f} K")
print(f"Equivalent wire radius: {radius/nm:.1f} nm")
print(f"Wire-axis height above cold plane: {height/nm:.0f} nm")
print(f"Matched dielectric conductivity: {dielectric_k:.3f} W/(m K)")
print(f"Local rise with nonlocal loss: {nonlocal_rise:.3f} K")
print(f"Nonlocal change: {100*(nonlocal_rise/rise0 - 1):.1f} %")
print(f"Rough electron-lattice coupling: {coupling:.1e} W/(m^3 K)")
print(f"Electron rise with separate lattice: {electron_rise:.3f} K")
print(f"Lattice rise at defect: {lattice_rise:.3f} K")
print(f"Rough copper electron density: {electron_density:.1e} 1/m^3")
print(f"Estimated electron mean free path: {mean_free_path/nm:.1f} nm")
print(f"Mean free path / healing length: {mean_free_path/L:.3f} (no unit)")
print(f"Biot number: {biot:.5f} (no unit)")
print(f"Resistance-feedback change: {100*feedback_change:.3f} %")
print(f"Rise relative to reference temperature: {100*rise0/T:.2f} %")
print("finished without a failed check")
```

Running it gives:

```
Input power: 1.0 uW
Line side: 20 nm
Thermal conductivity: 146 W/(m K)
Loss coefficient: 1.0 W/(m K)
Cross-section area: 400 nm^2
Product k*A: 5.840e-14 W m/K
Square root of k*A*g: 2.4166e-07 W/K
Healing length: 241.7 nm
Local rise, formula: 2.0690 K
Local rise, finite volumes: 2.0688 K
Local rise, Fourier integral: 2.0690 K
Numerical rise at 100 nm: 1.368 K
Numerical rise at 250 nm: 0.735 K
Numerical rise at 500 nm: 0.261 K
Heat lost within one healing length: 63.3 %
Cold ends at one healing length, rise: 1.576 K
Insulated ends at same distance, rise: 2.716 K
Source length in spread-heat test: 20 nm
Central rise for spread heat: 2.027 K
Reference temperature: 300 K
Lorenz number: 2.443e-08 W ohm/K^2
Wiedemann-Franz resistivity: 5.02 uohm cm
Chosen current: 50 uA
Current density: 12.5 MA/cm^2
Defect resistance: 400 ohm
Defect voltage: 20.0 mV
Separate background line rise: 0.314 K
Defect length for interior estimate: 2 nm
Defect thermal resistance: 5.458e+07 K/W
Defect electron conductivity: 0.0916 W/(m K)
Extra at defect centre, electrons only: 6.82 K
Total centre rise with side loss: 8.76 K
Rough defect lattice conductivity: 5.0 W/(m K)
Centre extra with shared temperature: 0.123 K
Heated patch side: 10 nm
Patch extra, mode sum: 0.0610 K
Patch extra, 3D finite volumes: 0.0625 K
Equivalent wire radius: 11.8 nm
Wire-axis height above cold plane: 100 nm
Matched dielectric conductivity: 0.450 W/(m K)
Local rise with nonlocal loss: 2.014 K
Nonlocal change: -2.7 %
Rough electron-lattice coupling: 1.0e+17 W/(m^3 K)
Electron rise with separate lattice: 2.095 K
Lattice rise at defect: 2.044 K
Rough copper electron density: 8.5e+28 1/m^3
Estimated electron mean free path: 13.1 nm
Mean free path / healing length: 0.054 (no unit)
Biot number: 0.00171 (no unit)
Resistance-feedback change: 0.052 %
Rise relative to reference temperature: 0.69 %
finished without a failed check
```
